# Point of zero charge of silicon nitride and its lowering by oxidation: a program that tests the result

```python
"""Point of zero charge (PZC) of silicon nitride with silanol and amine sites.

Result under test: with amine fraction f, the PZC is the one positive root h of
  h^3 + [(1-f)KN + f K1] h^2 - (1-2f) K1 K2 h - (1-f) K1 K2 KN = 0,
and its pH = -log10(h) falls when amines are replaced by silanols.
K1: SiOH2+ -> SiOH + H+;  K2: SiOH -> SiO- + H+;  KN: SiNH3+ -> SiNH2 + H+.
h is the proton activity at the surface (mol/L scale). Charges are in units of e.
Potentials inside functions are reduced: y = e psi / kT.
"""
import itertools
import numpy as np
import mpmath as mp
from scipy import constants as const
from scipy.integrate import solve_bvp
from scipy.optimize import brentq

LN10 = np.log(10.0)
PKS = (-1.0, 7.0, 10.0)          # pK1, pK2, pKN: rough typical values
SITES_CM2 = 5.0e14               # all sites per cm2, rough typical value
SITES = SITES_CM2 * 1e4          # per m2
TEMP = 298.15                    # K
EPS_WATER, EPS_NITRIDE = 78.4, 7.0
SALT = 0.010                     # mol/L, monovalent
F_START = 0.50                   # starting amine fraction
BATH_PH = 6.0
THERMAL_V = const.k * TEMP / const.e
EPS = EPS_WATER * const.epsilon_0


def debye_length(salt):
    ions = 1000.0 * const.N_A * salt
    return np.sqrt(EPS * const.k * TEMP / (2 * ions * const.e**2))


def site_charges(h, pks=PKS, binding=0.0):
    """Mean charge of a silanol and of an amine; binding = K_cation * salt."""
    k1, k2, kn = (10.0**(-p) for p in pks)
    plus, minus = h / k1, k2 / h
    silanol = (plus - minus) / (1 + plus + minus * (1 + binding))
    return silanol, h / (h + kn)


def mean_charge(h, f, pks=PKS, fixed=0.0, binding=0.0):
    silanol, amine = site_charges(h, pks, binding)
    return (1 - f) * silanol + f * amine + fixed


def pzc(f, pks=PKS, fixed=0.0, binding=0.0):
    return brentq(lambda p: mean_charge(10.0**(-p), f, pks, fixed, binding),
                  -5, 20, xtol=1e-13)


def pzc_cubic(f):
    """All positive real roots of the cubic, as pH values."""
    f = mp.mpf(f)
    k1, k2, kn = (mp.mpf(10)**(-mp.mpf(p)) for p in PKS)
    coeffs = [mp.mpf(1), (1 - f) * kn + f * k1,
              -(1 - 2 * f) * k1 * k2, -(1 - f) * k1 * k2 * kn]
    roots = mp.polyroots(coeffs, maxsteps=500, extraprec=300)
    return [float(-mp.log10(mp.re(r))) for r in roots
            if abs(mp.im(r)) < mp.mpf(10)**(-25) and mp.re(r) > 0]


def pzc_slope(f):
    """d(pH of PZC)/df from the charge variance per site."""
    h = 10.0**(-pzc(f))
    k1, k2 = 10.0**(-PKS[0]), 10.0**(-PKS[1])
    silanol, amine = site_charges(h)
    total = 1 + h / k1 + k2 / h
    var_silanol = (h / k1 + k2 / h) / total - silanol**2
    variance = (1 - f) * var_silanol + f * amine * (1 - amine)
    return amine / ((1 - f) * variance * LN10)


def cluster_pzc(kinds, positions, spacing, contact, extra_silanols=0):
    """PZC from a sum over all charge states of a cluster of sites.

    contact: Coulomb energy in kT of two unit charges one spacing apart,
    before screening. extra_silanols: further silanols free of interaction.
    """
    options = [(-1, 0, 1) if k == "S" else (0, 1) for k in kinds]
    states = np.array(list(itertools.product(*options)), dtype=float)
    log_weight = np.zeros(len(states))
    for i, kind in enumerate(kinds):
        pk_plus = PKS[0] if kind == "S" else PKS[2]
        log_weight += np.where(states[:, i] > 0, pk_plus * LN10, 0.0)
        log_weight += np.where(states[:, i] < 0, -PKS[1] * LN10, 0.0)
    xy = np.array(positions, dtype=float)
    for i, j in itertools.combinations(range(len(kinds)), 2):
        r = np.linalg.norm(xy[i] - xy[j])
        pair = contact / r * np.exp(-r * spacing / debye_length(SALT))
        log_weight -= pair * states[:, i] * states[:, j]
    charge = states.sum(axis=1)

    def net(ph):
        w = log_weight - charge * ph * LN10
        w = np.exp(w - w.max())
        return w @ charge / w.sum() + extra_silanols * site_charges(10.0**(-ph))[0]

    return brentq(net, -5, 20, xtol=1e-12)


def grahame(y, salt):
    """Surface charge density (C/m2) balancing the diffuse layer."""
    return 2 * EPS * THERMAL_V / debye_length(salt) * np.sinh(y / 2)


def double_layer(f, ph, salt, stern=np.inf):
    """Charge (C/m2), surface potential (V), diffuse-layer potential (V)."""
    def surface_y(y):
        return y + grahame(y, salt) / (stern * THERMAL_V)

    def mismatch(y):
        h = 10.0**(-ph) * np.exp(-surface_y(y))
        return grahame(y, salt) - const.e * SITES * mean_charge(h, f)

    y = brentq(mismatch, -12, 12, xtol=1e-14)
    return grahame(y, salt), surface_y(y) * THERMAL_V, y * THERMAL_V


def converted(x, silanols_per_amine=1):
    return F_START * (1 - x) / (1 + (silanols_per_amine - 1) * F_START * x)


mp.mp.dps = 40

# --- Cubic against explicit sums over site states, without interaction
square = [(0, 0), (1, 0), (0, 1), (1, 1)]
grid = [(0, 0)] + [(i, j) for i in (-1, 0, 1) for j in (-1, 0, 1) if (i, j) != (0, 0)]
cases = [("NSSN", 0.5), ("NSSS", 0.25), ("NNNS", 0.75), ("SSSS", 0.0)]
worst_cubic = 0.0
for kinds, f in cases:
    roots = pzc_cubic(f)
    assert len(roots) == 1
    summed = cluster_pzc(kinds, square, 1e-9, 0.0)
    worst_cubic = max(worst_cubic, abs(roots[0] - summed))
assert worst_cubic < 1e-8

# --- Slope from the charge variance against finite differences
for f in (0.005, 0.05, 0.25, 0.5, 0.7):
    step = 1e-4 * f
    numeric = (pzc(f + step) - pzc(f - step)) / (2 * step)
    assert abs(numeric / pzc_slope(f) - 1) < 1e-4

# --- Lowering by conversion for random constants, weak amines included
rng = np.random.default_rng(7)
for _ in range(60):
    pks = (rng.uniform(-3, 3), rng.uniform(5, 9), rng.uniform(2, 12))
    series = [pzc(f, pks) for f in np.linspace(0.0, 0.95, 12)]
    assert np.all(np.diff(series) > 0)

# --- Grahame relation against a numerical Poisson-Boltzmann profile
x_mesh = np.linspace(0, 1, 400)**2 * 12
guess = np.vstack([4 * np.exp(-x_mesh), -4 * np.exp(-x_mesh)])
profile = solve_bvp(lambda x, u: np.vstack([u[1], np.sinh(u[0])]),
                    lambda left, right: np.array([left[0] - 4, right[0]]),
                    x_mesh, guess, tol=1e-7, max_nodes=20000)
assert profile.success
pb_charge = -profile.sol(0.0)[1] * EPS * THERMAL_V / debye_length(SALT)
assert abs(pb_charge / grahame(4.0, SALT) - 1) < 1e-5

# --- Charge curves at two salt levels cross at the root of the cubic
f_cross = converted(0.9)
crossing = brentq(lambda p: double_layer(f_cross, p, 0.1)[0]
                  - double_layer(f_cross, p, 0.001)[0], 4.0, 7.5, xtol=1e-11)
assert abs(crossing - pzc_cubic(f_cross)[0]) < 1e-6

# --- Limiting forms against the full root
pk1, pk2, pkn = PKS


def trace_form(f):
    ratio = f / (1 - f) * 10.0**((pk2 - pk1) / 2) / 2
    return (pk1 + pk2) / 2 + np.arcsinh(ratio) / LN10


def middle_form(f):
    return pk2 + np.log10(f / (1 - 2 * f))


rich_form = pkn + np.log10((2 * 0.7 - 1) / (1 - 0.7))
assert abs(pzc(0.0) - (pk1 + pk2) / 2) < 1e-8
assert all(abs(trace_form(f) - pzc(f)) < 0.01 for f in (2e-4, 1e-3, 5e-3))
assert all(abs(middle_form(f) - pzc(f)) < 0.01 for f in (0.005, 0.05, 0.25, 0.4))
assert abs(pzc(0.5) - (pk2 + pkn) / 2) < 1e-3
assert abs(rich_form - pzc(0.7)) < 0.01

# --- Conversion at which the charge changes sign in the bath
s_bath, a_bath = site_charges(10.0**(-BATH_PH))
f_reversal = -s_bath / (a_bath - s_bath)
x_reversal = 1 - f_reversal / F_START
assert abs(pzc_cubic(f_reversal)[0] - BATH_PH) < 1e-8
assert double_layer(converted(x_reversal - 0.02), BATH_PH, SALT)[0] > 0
assert double_layer(converted(x_reversal + 0.02), BATH_PH, SALT)[0] < 0

# --- Printed example
print(f"pK1, pK2, pKN (rough inputs): {pk1:.1f}, {pk2:.1f}, {pkn:.1f}")
print(f"site density: {SITES_CM2:.1e} per cm2; salt: {SALT*1e3:.0f} mmol/L; T: {TEMP:.2f} K")
print(f"relative permittivity, water and nitride: {EPS_WATER:.1f}, {EPS_NITRIDE:.1f}")
print(f"Debye length: {debye_length(SALT)*1e9:.2f} nm")
print("converted x | amine fraction f | PZC (pH) | dpH/df")
for x in (0.0, 0.2, 0.5, 0.9, 0.99, 0.999, 1.0):
    f = converted(x)
    print(f"  {x:.3f} | {f:.4f} | {pzc(f):.3f} | {pzc_slope(f):.4g}")
f_double = converted(0.5, 2)
print(f"x = 0.5, two silanols per amine: f = {f_double:.3f}, PZC = {pzc(f_double):.3f} pH")
print(f"total PZC drop, x = 0 to 1: {pzc(F_START)-pzc(0.0):.2f} pH")
print(f"trace form at f = 0.005: {trace_form(0.005):.3f} pH")
print(f"middle form at f = 0.25: {middle_form(0.25):.3f} pH")
print(f"amine-rich form at f = 0.7: {rich_form:.3f} pH; full root: {pzc(0.7):.3f} pH")
h_start = 10.0**(-pzc(F_START))
a_start = site_charges(h_start)[1]
print(f"start, at PZC: h = {h_start:.3e} mol/L, charged share of amines = {a_start:.4f}")
print(f"start, at PZC: SiNH3+ density = {F_START*a_start*SITES_CM2:.2e} per cm2")
print(f"bath pH {BATH_PH:.1f}: s = {s_bath:.5f}, a = {a_bath:.5f}")
print(f"charge reversal in bath: f = {f_reversal:.4f}, converted x = {x_reversal:.3f}")
print(f"salt curves (1 and 100 mmol/L) at f = {f_cross:.3f} cross at pH {crossing:.3f}")
STERN = 0.20                     # F/m2, rough typical value
print(f"Stern capacitance (rough input): {STERN*100:.0f} uF/cm2")
for x in (0.0, 0.99):
    q, psi, _ = double_layer(converted(x), BATH_PH, SALT)
    qs, psis, psid = double_layer(converted(x), BATH_PH, SALT, STERN)
    print(f"x = {x:.2f}, no Stern layer: {q*100:.2f} uC/cm2, surface {psi*1e3:.1f} mV")
    print(f"x = {x:.2f}, Stern layer: {qs*100:.2f} uC/cm2, "
          f"surface {psis*1e3:.1f} mV, diffuse {psid*1e3:.1f} mV")

# --- Size of neglected effects, as shifts of the pH of zero charge
spacing = SITES**-0.5
eps_mean = (EPS_WATER + EPS_NITRIDE) / 2
contact = const.e**2 / (4 * np.pi * const.epsilon_0 * eps_mean
                        * spacing * const.k * TEMP)
print(f"site spacing: {spacing*1e9:.3f} nm; unscreened neighbour energy: {contact:.2f} kT")
neighbour = {
    0.0: cluster_pzc("NSSN", square, spacing, contact),
    0.5: cluster_pzc("NSSS", square, spacing, contact),
    0.99: cluster_pzc("N" + 8 * "S", grid, spacing, contact, 191),
}
FIXED_CM2 = 1.0e12               # positive film charge, rough typical value
BIND = 1.0                       # L/mol, cation on SiO-, rough value
HOT = 318.15                     # K, warm bath
HEAT_SILANOL, HEAT_AMINE = 20e3, 50e3   # J/mol, rough deprotonation enthalpies
van_t_hoff = (1 / HOT - 1 / TEMP) / (const.R * LN10)
hot_pks = (pk1, pk2 + HEAT_SILANOL * van_t_hoff, pkn + HEAT_AMINE * van_t_hoff)
print(f"rough inputs: film charge {FIXED_CM2:.0e} per cm2, cation binding {BIND:.0f} L/mol")
print(f"rough inputs: enthalpies {HEAT_SILANOL/1e3:.0f} (SiOH), {HEAT_AMINE/1e3:.0f} (amine)"
      f" kJ/mol; warm bath {HOT:.2f} K")
print("shifts in pH units: neighbours | film charge | cation binding | warm bath"
      " | pK2+1 | pKN+1")
for x, interacting in neighbour.items():
    f = converted(x)
    base = pzc(f)
    shifts = (interacting - base,
              pzc(f, fixed=FIXED_CM2 / SITES_CM2) - base,
              pzc(f, binding=BIND * SALT) - base,
              pzc(f, hot_pks) - base,
              pzc(f, (pk1, pk2 + 1, pkn)) - base,
              pzc(f, (pk1, pk2, pkn + 1)) - base)
    print(f"  x = {x:.2f}: " + " | ".join(f"{v:+.3f}" for v in shifts))
bare_shift = pzc(0.0, fixed=FIXED_CM2 / SITES_CM2) - pzc(0.0)
print(f"x = 1.00, film charge alone shifts zero charge by {bare_shift:+.3f} pH")

print("ALL CHECKS PASSED")
```

Printed output:

```
pK1, pK2, pKN (rough inputs): -1.0, 7.0, 10.0
site density: 5.0e+14 per cm2; salt: 10 mmol/L; T: 298.15 K
relative permittivity, water and nitride: 78.4, 7.0
Debye length: 3.04 nm
converted x | amine fraction f | PZC (pH) | dpH/df
  0.000 | 0.5000 | 8.500 | 28.34
  0.200 | 0.4000 | 7.298 | 5.375
  0.500 | 0.2500 | 6.699 | 3.471
  0.900 | 0.0500 | 5.745 | 9.65
  0.990 | 0.0050 | 4.704 | 87.67
  0.999 | 0.0005 | 3.716 | 807.4
  1.000 | 0.0000 | 3.000 | 2172
x = 0.5, two silanols per amine: f = 0.200, PZC = 6.523 pH
total PZC drop, x = 0 to 1: 5.50 pH
trace form at f = 0.005: 4.701 pH
middle form at f = 0.25: 6.699 pH
amine-rich form at f = 0.7: 10.125 pH; full root: 10.126 pH
start, at PZC: h = 3.162e-09 mol/L, charged share of amines = 0.9693
start, at PZC: SiNH3+ density = 2.42e+14 per cm2
bath pH 6.0: s = -0.09091, a = 0.99990
charge reversal in bath: f = 0.0833, converted x = 0.833
salt curves (1 and 100 mmol/L) at f = 0.050 cross at pH 5.745
Stern capacitance (rough input): 20 uF/cm2
x = 0.00, no Stern layer: 4.80 uC/cm2, surface 108.8 mV
x = 0.00, Stern layer: 1.53 uC/cm2, surface 132.2 mV, diffuse 55.6 mV
x = 0.99, no Stern layer: -1.09 uC/cm2, surface -42.6 mV
x = 0.99, Stern layer: -0.58 uC/cm2, surface -53.5 mV, diffuse -24.5 mV
site spacing: 0.447 nm; unscreened neighbour energy: 2.93 kT
rough inputs: film charge 1e+12 per cm2, cation binding 1 L/mol
rough inputs: enthalpies 20 (SiOH), 50 (amine) kJ/mol; warm bath 318.15 K
shifts in pH units: neighbours | film charge | cation binding | warm bath | pK2+1 | pKN+1
  x = 0.00: -0.000 | +0.029 | +0.068 | -0.385 | +0.500 | +0.500
  x = 0.50: -0.502 | +0.005 | +0.002 | -0.221 | +0.997 | +0.000
  x = 0.99: -0.100 | +0.147 | +0.000 | -0.220 | +1.000 | +0.000
x = 1.00, film charge alone shifts zero charge by +1.303 pH
ALL CHECKS PASSED
```
